# The ballistic resistance floor of a GaN electron gas: a numerical check

```python
"""Ballistic resistance floor of a two-dimensional electron gas.

Result under test: for one spin-degenerate isotropic subband,
    R*W = h/(2 e^2) * pi/k_F,   k_F = sqrt(2 pi n),
where R is the two-terminal resistance, W the width, n the sheet density
and k_F the Fermi wave number. Half is assigned to each equal contact.
Corrections are sized for a GaN channel with rough typical parameters.
SI units are used unless a name, comment or docstring says otherwise;
subband energies are in eV.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, toeplitz
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit

e, h, hbar, kB = const.e, const.h, const.hbar, const.k
density = 1.0e17
mass = 0.2 * const.m_e
permittivity = 9.5 * const.epsilon_0
mobility = 0.18
k_fermi = np.sqrt(2 * np.pi * density)
fermi_energy = (hbar * k_fermi) ** 2 / (2 * mass)
fermi_ev = fermi_energy / e
floor = h / (2 * e**2) * np.pi / k_fermi
to_ohm_mm = 1e3

# Mode count from diagonalization of a hard-wall strip.
strip_width = 200e-9
points = 1999
step = strip_width / (points + 1)
hop_energy = hbar**2 / (2 * mass * step**2)
levels = eigh_tridiagonal(
    np.full(points, 2 * hop_energy), np.full(points - 1, -hop_energy),
    eigvals_only=True, select="i", select_range=(0, 79))
counted_modes = int(np.sum(levels < fermi_energy))
assert abs(counted_modes - k_fermi * strip_width / np.pi) < 1.0


def current_per_width(bias, mass_x, mass_y, temperature=20.0):
    """Sum over k space; each reservoir fills the states leaving it."""
    cells = 1300
    dk = 2.6 * k_fermi / cells
    k = (np.arange(cells) - cells / 2 + 0.5) * dk
    kx, ky = k[:, None], k[None, :]
    energy = hbar**2 / 2 * (kx**2 / mass_x + ky**2 / mass_y)
    potential = fermi_energy + np.where(kx > 0, 0.5, -0.5) * e * bias
    filling = expit((potential - energy) / (kB * temperature))
    velocity = hbar * kx / mass_x
    return 2 * e * np.sum(velocity * filling) * dk**2 / (2 * np.pi) ** 2


small_bias = 1e-3
summed_floor = small_bias / current_per_width(small_bias, mass, mass)
assert abs(summed_floor / floor - 1) < 1e-3

# Elliptical band with the same density-of-states mass.
mass_ratio = 1.1
mx, my = mass / np.sqrt(mass_ratio), mass * np.sqrt(mass_ratio)
ellipse_floor = small_bias / current_per_width(small_bias, mx, my)
assert abs(ellipse_floor / (floor * mass_ratio**-0.25) - 1) < 1e-3

# Finite bias at a current of 1 A/mm.
line_current = 1000.0
bias_drop = floor * line_current
bias_ratio = current_per_width(bias_drop, mass, mass) / line_current
x = bias_drop * e / (2 * fermi_energy)
window_ratio = ((1 + x) ** 1.5 - (1 - x) ** 1.5) / (3 * x)
assert abs(bias_ratio - window_ratio) < 5e-4


def root_energy_average(mu, kt):
    """Integral of sqrt(E)*(-df/dE), energies in eV, with E = u^2."""
    top = np.sqrt(max(mu, 0.0) + 40 * kt)

    def integrand(u):
        return 2 * u**2 / (4 * kt * np.cosh((u**2 - mu) / (2 * kt)) ** 2)

    marks = [np.sqrt(mu)] if mu > 0 else None
    return quad(integrand, 0, top, points=marks, limit=300)[0]


def thermal_state(subband_levels, temperature):
    """Chemical potential, density fractions and R*W at fixed density."""
    kt = kB * temperature / e
    lev = np.asarray(subband_levels)

    def fractions(mu):
        return kt * np.logaddexp(0, (mu - lev) / kt) / fermi_ev

    mu = brentq(lambda m: fractions(m).sum() - 1,
                lev[0] - 60 * kt, lev[0] + fermi_ev + 10 * kt)
    total = sum(root_energy_average(mu - v, kt) for v in lev)
    return mu, fractions(mu), floor * np.sqrt(fermi_ev) / total


thermal_floor = {}
for temperature in (100, 300, 450, 1000):
    thermal_floor[temperature] = thermal_state([0.0], temperature)[2]
    assert thermal_floor[temperature] > floor
low_t = kB * 100 / fermi_energy
expansion = 1 + np.pi**2 / 24 * low_t**2
assert abs(thermal_floor[100] / floor - expansion) < 2e-4


def slab(length, cells):
    """Boltzmann slab, isotropic scattering; lengths in mean free paths.

    Returns transmission and mean occupation for a left reservoir at one
    and a right reservoir at zero, using cell collision probabilities.
    """
    node, weight = np.polynomial.legendre.leggauss(200)
    cosine = np.cos((node + 1) * np.pi / 4)
    weight = weight * np.pi / 4
    width = length / cells
    survive = np.exp(-width / cosine)
    escape = cosine / width * (1 - survive)
    isotropic = weight * 2 / np.pi
    incoming = weight * cosine
    fade = np.exp(-np.arange(cells)[:, None] * width / cosine)
    leave = fade @ (isotropic * escape) / 2
    hop = np.empty(cells)
    hop[0] = 1 - np.sum(isotropic * escape)
    hop[1:] = fade[:-1] @ (isotropic * escape * (1 - survive)) / 2
    source = fade @ (incoming * (1 - survive))
    collisions = np.linalg.solve(np.eye(cells) - toeplitz(hop), source)
    direct = incoming @ np.exp(-length / cosine)
    transmission = direct + collisions @ leave[::-1]
    return transmission, collisions / (np.pi * width)


mean_free_path = hbar * k_fermi * mobility / e
sheet_resistance = 1 / (density * e * mobility)
equivalent_length = floor / sheet_resistance
inverse_10 = 1 / slab(10.0, 200)[0]
inverse_20 = 1 / slab(20.0, 400)[0]
slope = (inverse_20 - inverse_10) / 10
intercept_factor = 2 * inverse_10 - inverse_20
assert abs(slope * floor / mean_free_path / sheet_resistance - 1) < 2e-3
assert 1.0 < intercept_factor < 1.1
short_transmission, occupation = slab(0.02, 20)
assert short_transmission > 0.97
assert np.max(np.abs(occupation - 0.5)) < 0.03

# Interface transmission needed for a chosen contact resistance.
chosen_contact = 0.10 / to_ohm_mm
interface_t = 1 / (chosen_contact / floor + 0.5)
bounces = np.arange(400)
series_t = np.sum(interface_t**2 * (1 - interface_t) ** (2 * bounces))
assert abs(floor / series_t / 2 / chosen_contact - 1) < 1e-10

# Subbands of the well: energies in eV and lengths in nm.
dz = 0.1
z = dz * np.arange(1, 601)
kinetic = hbar**2 / (2 * mass * e) * 1e18 / dz**2


def well_states(potential):
    return eigh_tridiagonal(
        potential + 2 * kinetic, np.full(z.size - 1, -kinetic),
        select="i", select_range=(0, 11))


test_slope = 0.1
airy_levels = -ai_zeros(3)[0] * (kinetic * dz**2 * test_slope**2) ** (1 / 3)
assert np.allclose(well_states(test_slope * z)[0][:3], airy_levels, rtol=5e-3)


def hartree_well(buffer_field):
    """Thermal Hartree well at 300 K; buffer field in V/nm.

    The one-sided sum for the potential makes the first subband gaps
    1 to 2 meV too small on this grid.
    """
    sheet_field = e * density / permittivity * 1e-9
    potential = (buffer_field + sheet_field / 2) * z
    for _ in range(900):
        energy, wave = well_states(potential)
        kt = kB * 300 / e

        def excess(mu):
            return kt * np.logaddexp(0, (mu - energy) / kt).sum() - fermi_ev

        mu = brentq(excess, energy[0] - 2, energy[0] + 1)
        part = kt * np.logaddexp(0, (mu - energy) / kt) / fermi_ev
        charge = wave**2 @ part
        beyond = 1 - np.cumsum(charge) + charge / 2
        updated = np.cumsum(buffer_field + sheet_field * beyond) * dz
        change = np.max(np.abs(updated - potential))
        if change < 1e-6:
            break
        potential += 0.05 * (updated - potential)
    assert change < 1e-5
    mu, part, resistance = thermal_state(energy, 300)
    assert part[-1] < 1e-3
    assert floor / np.sum(np.sqrt(part)) < resistance < thermal_floor[300]
    return energy[1] - energy[0], part, resistance


wells = {field: hartree_well(field * 0.1) for field in (0.05, 0.20)}

# Modes of a heavily doped contact layer, by summing over its subbands.
layer_density, layer_thickness = 1e26, 50e-9
k_layer = (3 * np.pi**2 * layer_density) ** (1 / 3)
k_z = np.arange(1, int(k_layer * layer_thickness / np.pi) + 1)
k_z = k_z * np.pi / layer_thickness
layer_modes = np.sum(np.sqrt(k_layer**2 - k_z**2)) / np.pi
bulk_modes = k_layer**2 * layer_thickness / (4 * np.pi)
assert abs(layer_modes / bulk_modes - 1) < 0.05
mode_ratio = k_fermi / np.pi / layer_modes


def show(label, value, unit=""):
    print(f"{label}: {value} {unit}".rstrip())


show("sheet density", f"{density * 1e-4:.1e}", "cm^-2")
show("resistance quantum h/(2e^2)", f"{h / (2 * e**2):.1f}", "ohm")
show("Fermi wave number", f"{k_fermi * 1e-9:.4f}", "nm^-1")
show("mode spacing pi/k_F", f"{np.pi / k_fermi * 1e9:.3f}", "nm")
show("modes per micrometre", f"{k_fermi / np.pi * 1e-6:.1f}")
show("modes counted in 200 nm strip", counted_modes)
show("modes by formula, 200 nm", f"{k_fermi * strip_width / np.pi:.2f}")
show("floor, total", f"{floor * to_ohm_mm:.5f}", "ohm mm")
show("floor, total in SI", f"{floor:.4e}", "ohm m")
show("floor, each contact", f"{floor * to_ohm_mm / 2:.5f}", "ohm mm")
show("floor from k-space sum", f"{summed_floor * to_ohm_mm:.5f}", "ohm mm")
show("one-subband floor at 2e13 cm^-2", f"{floor * to_ohm_mm / np.sqrt(2):.4f}", "ohm mm")
show("rough GaN mass", f"{mass / const.m_e:.2f}", "m_e")
show("rough relative permittivity", f"{permittivity / const.epsilon_0:.1f}")
show("rough mobility", f"{mobility * 1e4:.0f}", "cm2/Vs")
show("Fermi energy, one subband", f"{fermi_ev:.4f}", "eV")
show("thermal energy at 300 K", f"{kB * 300 / e:.4f}", "eV")
for temperature in (300, 450):
    show(f"one-subband floor at {temperature} K",
         f"{thermal_floor[temperature] * to_ohm_mm:.4f}", "ohm mm")
show("sheet resistance", f"{sheet_resistance:.1f}", "ohm per square")
show("mean free path", f"{mean_free_path * 1e9:.1f}", "nm")
show("channel length equal to floor", f"{equivalent_length * 1e9:.1f}", "nm")
show("long-channel intercept / floor", f"{intercept_factor:.3f}")
show("long-channel intercept",
     f"{intercept_factor * floor * to_ohm_mm:.4f}", "ohm mm")
show("short-slab transmission, L = 0.02 l", f"{short_transmission:.4f}")
show("short-slab occupation, leftmost cell", f"{occupation[0]:.3f}")
show("short-slab occupation, rightmost cell", f"{occupation[-1]:.3f}")
show("chosen contact", f"{chosen_contact * to_ohm_mm:.2f}", "ohm mm")
show("its interface transmission", f"{interface_t:.3f}")
for field, (gap, part, resistance) in wells.items():
    name = f"buffer field {field:.2f} MV/cm"
    show(f"{name}, first subband gap", f"{gap:.4f}", "eV")
    show(f"{name}, lowest subband share", f"{100 * part[0]:.1f}", "%")
    show(f"{name}, second subband share", f"{100 * part[1]:.1f}", "%")
    show(f"{name}, higher subbands share", f"{100 * part[2:].sum():.1f}", "%")
    show(f"{name}, floor at 300 K", f"{resistance * to_ohm_mm:.4f}", "ohm mm")
    show(f"{name}, change from one-subband 0 K floor",
         f"{100 * (resistance / floor - 1):.1f}", "%")
show("mass ratio m_y/m_x tried", f"{mass_ratio:.2f}")
show("floor change from that ratio",
     f"{100 * (ellipse_floor / floor - 1):.1f}", "%")
show("voltage across floor at 1 A/mm", f"{bias_drop:.4f}", "V")
show("low-temperature current change from finite bias", f"{100 * (bias_ratio - 1):.2f}", "%")
show("contact layer density, rough", f"{layer_density * 1e-6:.0e}", "cm^-3")
show("contact layer thickness", f"{layer_thickness * 1e9:.0f}", "nm")
show("channel modes / contact-layer modes", f"{100 * mode_ratio:.1f}", "%")
print("no test failed")
```

It prints:

```
sheet density: 1.0e+13 cm^-2
resistance quantum h/(2e^2): 12906.4 ohm
Fermi wave number: 0.7927 nm^-1
mode spacing pi/k_F: 3.963 nm
modes per micrometre: 252.3
modes counted in 200 nm strip: 50
modes by formula, 200 nm: 50.46
floor, total: 0.05115 ohm mm
floor, total in SI: 5.1152e-05 ohm m
floor, each contact: 0.02558 ohm mm
floor from k-space sum: 0.05116 ohm mm
one-subband floor at 2e13 cm^-2: 0.0362 ohm mm
rough GaN mass: 0.20 m_e
rough relative permittivity: 9.5
rough mobility: 1800 cm2/Vs
Fermi energy, one subband: 0.1197 eV
thermal energy at 300 K: 0.0259 eV
one-subband floor at 300 K: 0.0524 ohm mm
one-subband floor at 450 K: 0.0543 ohm mm
sheet resistance: 346.8 ohm per square
mean free path: 93.9 nm
channel length equal to floor: 147.5 nm
long-channel intercept / floor: 1.042
long-channel intercept: 0.0533 ohm mm
short-slab transmission, L = 0.02 l: 0.9848
short-slab occupation, leftmost cell: 0.515
short-slab occupation, rightmost cell: 0.485
chosen contact: 0.10 ohm mm
its interface transmission: 0.407
buffer field 0.05 MV/cm, first subband gap: 0.1203 eV
buffer field 0.05 MV/cm, lowest subband share: 87.7 %
buffer field 0.05 MV/cm, second subband share: 9.4 %
buffer field 0.05 MV/cm, higher subbands share: 2.9 %
buffer field 0.05 MV/cm, floor at 300 K: 0.0455 ohm mm
buffer field 0.05 MV/cm, change from one-subband 0 K floor: -11.0 %
buffer field 0.20 MV/cm, first subband gap: 0.1374 eV
buffer field 0.20 MV/cm, lowest subband share: 92.9 %
buffer field 0.20 MV/cm, second subband share: 6.6 %
buffer field 0.20 MV/cm, higher subbands share: 0.5 %
buffer field 0.20 MV/cm, floor at 300 K: 0.0481 ohm mm
buffer field 0.20 MV/cm, change from one-subband 0 K floor: -6.0 %
mass ratio m_y/m_x tried: 1.10
floor change from that ratio: -2.3 %
voltage across floor at 1 A/mm: 0.0512 V
low-temperature current change from finite bias: -0.20 %
contact layer density, rough: 1e+20 cm^-3
contact layer thickness: 50 nm
channel modes / contact-layer modes: 3.2 %
no test failed
```
